# Converting molar absorptivity and acid yield into a Dill C: a program that tests the result

```python
# Result under test: the Dill C of a photoacid generator (PAG) is
#     C = phi * sigma / (h c / lambda),   sigma = ln(10) * eps / N_A
# eps: decadic molar absorptivity, phi: acids per photon absorbed by the PAG,
# sigma: absorption cross section, lambda: vacuum wavelength.
# C is defined by dG/dE = -C G (G: intact PAG, E: local dose).
# One acid per destroyed PAG; unsuccessful photons leave the PAG intact.
import math
import numpy as np
from scipy.constants import h, c as light_speed, N_A, e as charge
from scipy.integrate import quad

# Given data
eps = 1.0e4                 # L/(mol cm)
phi = 0.3
wavelength_nm = 248.0

# Assumed round example values for a KrF resist film and its exposure
pag0 = 0.1                  # mol/L
thickness_nm = 400.0
n_film = 1.75
n_solvent = 1.4
matrix_per_um = 0.3         # natural absorption coefficient
dose = 20.0                 # mJ/cm2
pulse_dose = 0.3            # mJ/cm2
matrix_yield = 0.03         # assumed acids per matrix-absorbed photon
back_reflectance = 0.01     # intensity, from below the film

# Derived formula
eps_cm2 = eps * 1000.0      # cm2/mol
sigma = math.log(10) * eps_cm2 / N_A
photon_J = h * light_speed / (wavelength_nm * 1e-9)
photon_mJ = photon_J * 1e3
molar_photon_J = N_A * photon_J
C = phi * sigma / photon_mJ
hits = sigma * dose / photon_mJ
acid_fraction = 1 - math.exp(-C * dose)

# Cross section: many thin layers of opaque discs against the decadic law
test_conc = 1e-4            # mol/L, path 1 cm
layers = 200000
number_density = test_conc * N_A / 1000.0
disc_transmission = np.prod(
    np.full(layers, 1 - number_density * sigma / layers))
decadic_transmission = 10 ** (-eps * test_conc * 1.0)
assert abs(disc_transmission / decadic_transmission - 1) < 1e-4


def expose(dose_mJ, film_nm, slabs, steps, matrix=0.0,
           reflectance=0.0, products_absorb=False):
    """Mean acid fraction from an energy balance in moles of photons."""
    dz = film_nm * 1e-7 / slabs
    initial_pag = np.full(slabs, pag0)
    pag = initial_pag.copy()
    matrix_abs = matrix * 1e4 * dz / math.log(10)
    step_J = dose_mJ * 1e-3 / steps * (1 - reflectance)
    for _ in range(steps):
        pag_abs = eps * pag * dz
        # One absorbance per slab, so the sum over depth attenuates the light
        chromophore = initial_pag if products_absorb else pag
        total_abs = eps * chromophore * dz + matrix_abs
        above = np.cumsum(total_abs) - total_abs
        absorbed_J = step_J * 10 ** (-above) * (1 - 10 ** (-total_abs))
        acid_mol = phi * absorbed_J * pag_abs / total_abs / molar_photon_J
        pag = pag - acid_mol / dz * 1000.0
    return 1 - pag.mean() / pag0


# C and the exponential law from the energy balance in a 1 nm film
balance_C = []
for test_dose in (5.0, 20.0, 100.0):
    fraction = expose(test_dose, 1.0, 1, 4000)
    balance_C.append(-math.log(1 - fraction) / test_dose)
    assert abs(balance_C[-1] / C - 1) < 5e-4  # finite film and dose steps

# Survival by explicit counting of photons absorbed by one molecule
survival_sum = sum(math.exp(-hits) * hits**k / math.factorial(k)
                   * (1 - phi)**k for k in range(40))
assert abs(survival_sum - math.exp(-C * dose)) < 1e-12
assert abs(C - 0.014) < 0.0005

# Film average: entrance reflection and attenuation, no wave from below
R_top = ((n_film - 1) / (n_film + 1))**2
pag_per_um = math.log(10) * eps * pag0 * 1e-4
alpha = pag_per_um + matrix_per_um
d_um = thickness_nm * 1e-3
mean_dose_ratio = (1 - R_top) * (1 - math.exp(-alpha * d_um)) / (alpha * d_um)
small_dose = 1e-3
balance_ratio = expose(small_dose, thickness_nm, 400, 1, matrix_per_um,
                       R_top, True) / (C * small_dose)
assert abs(balance_ratio / mean_dose_ratio - 1) < 1e-4

film_acid = quad(lambda z: 1 - math.exp(
    -C * dose * (1 - R_top) * math.exp(-alpha * z)), 0, d_um)[0] / d_um
film_balance = expose(dose, thickness_nm, 400, 2000, matrix_per_um,
                      R_top, True)
assert abs(film_balance / film_acid - 1) < 5e-4
film_bleached = expose(dose, thickness_nm, 400, 2000, matrix_per_um,
                       R_top, False)
assert film_bleached > film_balance

# Weak wave from below: local intensity relative to the downward wave
phase = np.linspace(0, 2 * np.pi, 2001)
standing = abs(1 + math.sqrt(back_reflectance) * np.exp(1j * phase))**2
period_nm = wavelength_nm / (2 * n_film)


# Lorentz local field: absorption per molecule in a host of index n
# Other cavity models give another film/solvent ratio, which can be below 1
def local_factor(n):
    return (n**2 + 2)**2 / (9 * n)


def lorentz_lorenz_factor(n, loss=1e-7):
    # loss = N Im(polarizability)/eps0; natural absorption = 2 k Im(index)
    x = (n**2 - 1) / (n**2 + 2) + 1j * loss / 3
    index = np.sqrt((1 + 2 * x) / (1 - x))
    return 2 * index.imag / loss


for n in (n_solvent, n_film):
    assert abs(lorentz_lorenz_factor(n) / local_factor(n) - 1) < 1e-6
field_ratio = local_factor(n_film) / local_factor(n_solvent)

# Matrix sensitization and single-pulse saturation
sensitized = matrix_yield * matrix_per_um / (phi * pag_per_um)
pulse_hits = sigma * pulse_dose / photon_mJ
pulse_loss = 1 - (1 - math.exp(-pulse_hits)) / pulse_hits

print(f"Decadic molar absorptivity: {eps:.0f} L/(mol cm)")
print(f"Same, in area per mole: {eps_cm2:.3e} cm2/mol")
print(f"Acid quantum yield: {phi:.2f}")
print(f"Wavelength: {wavelength_nm:.0f} nm")
print(f"ln(10): {math.log(10):.4f}")
print(f"Avogadro constant: {N_A:.4e} 1/mol")
print(f"Cross section: {sigma:.4e} cm2")
print(f"Photon energy: {photon_mJ:.4e} mJ")
print(f"Photon energy: {photon_J / charge:.3f} eV")
print(f"Molar photon energy: {molar_photon_J * 1e3:.4e} mJ/mol")
print(f"Cross section / photon energy: {sigma / photon_mJ:.5f} cm2/mJ")
print(f"Dill C: {C:.5f} cm2/mJ")
print(f"Dill C: {C * 0.1:.6f} m2/J")
print(f"C if ln(10) is forgotten: {C / math.log(10):.5f} cm2/mJ")
for test_dose, value in zip((5, 20, 100), balance_C):
    print(f"C from energy balance, {test_dose} mJ/cm2: {value:.5f} cm2/mJ")
print(f"Disc-layer transmission: {disc_transmission:.6f}")
print(f"Decadic-law transmission: {decadic_transmission:.6f}")
print(f"Example local dose: {dose:.0f} mJ/cm2")
print(f"Photons absorbed per intact PAG at this dose: {hits:.4f}")
print(f"C times dose: {C * dose:.4f}")
print(f"Acid fraction: {acid_fraction:.4f}")
print(f"Survival from Poisson sum: {survival_sum:.4f}")
print(f"Initial PAG concentration: {pag0:.2f} mol/L")
print(f"Acid concentration: {pag0 * acid_fraction:.4f} mol/L")
print(f"Dose 1/C (63% conversion): {1 / C:.1f} mJ/cm2")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Film index: {n_film:.2f}; solvent index: {n_solvent:.2f}")
print(f"PAG absorption coefficient: {pag_per_um:.4f} 1/um")
print(f"Matrix absorption coefficient: {matrix_per_um:.4f} 1/um")
print(f"Top-surface reflectance: {100 * R_top:.2f} %")
print(f"Mean film dose / incident dose: {mean_dose_ratio:.4f}")
print(f"Same ratio from energy balance: {balance_ratio:.4f}")
print(f"Small-dose apparent C, incident dose: {C * mean_dose_ratio:.5f} cm2/mJ")
print(f"Film-mean acid fraction, no bleaching: {film_acid:.4f}")
print(f"Film-mean acid fraction, full PAG bleaching: {film_bleached:.4f}")
print(f"Reflectance from below: {100 * back_reflectance:.1f} %")
print(f"Standing-wave relative dose, minimum: {standing.min():.3f}")
print(f"Standing-wave relative dose, maximum: {standing.max():.3f}")
print(f"Standing-wave period: {period_nm:.1f} nm")
print(f"Lorentz local-field ratio, film/solvent: {field_ratio:.3f}")
print(f"C with this local-field ratio: {C * field_ratio:.5f} cm2/mJ")
print(f"Assumed matrix acid yield: {matrix_yield:.3f}")
print(f"Added initial acid rate from matrix: {100 * sensitized:.1f} %")
print(f"Pulse dose: {pulse_dose:.2f} mJ/cm2")
print(f"Photons per PAG per pulse: {pulse_hits:.5f}")
print(f"Upper estimate of pulse saturation loss: {100 * pulse_loss:.2f} %")
print("OK")
```

Printed output:

```
Decadic molar absorptivity: 10000 L/(mol cm)
Same, in area per mole: 1.000e+07 cm2/mol
Acid quantum yield: 0.30
Wavelength: 248 nm
ln(10): 2.3026
Avogadro constant: 6.0221e+23 1/mol
Cross section: 3.8235e-17 cm2
Photon energy: 8.0099e-16 mJ
Photon energy: 4.999 eV
Molar photon energy: 4.8237e+08 mJ/mol
Cross section / photon energy: 0.04774 cm2/mJ
Dill C: 0.01432 cm2/mJ
Dill C: 0.001432 m2/J
C if ln(10) is forgotten: 0.00622 cm2/mJ
C from energy balance, 5 mJ/cm2: 0.01432 cm2/mJ
C from energy balance, 20 mJ/cm2: 0.01432 cm2/mJ
C from energy balance, 100 mJ/cm2: 0.01432 cm2/mJ
Disc-layer transmission: 0.099999
Decadic-law transmission: 0.100000
Example local dose: 20 mJ/cm2
Photons absorbed per intact PAG at this dose: 0.9547
C times dose: 0.2864
Acid fraction: 0.2490
Survival from Poisson sum: 0.7510
Initial PAG concentration: 0.10 mol/L
Acid concentration: 0.0249 mol/L
Dose 1/C (63% conversion): 69.8 mJ/cm2
Film thickness: 400 nm
Film index: 1.75; solvent index: 1.40
PAG absorption coefficient: 0.2303 1/um
Matrix absorption coefficient: 0.3000 1/um
Top-surface reflectance: 7.44 %
Mean film dose / incident dose: 0.8340
Same ratio from energy balance: 0.8340
Small-dose apparent C, incident dose: 0.01194 cm2/mJ
Film-mean acid fraction, no bleaching: 0.2124
Film-mean acid fraction, full PAG bleaching: 0.2134
Reflectance from below: 1.0 %
Standing-wave relative dose, minimum: 0.810
Standing-wave relative dose, maximum: 1.210
Standing-wave period: 70.9 nm
Lorentz local-field ratio, film/solvent: 1.307
C with this local-field ratio: 0.01872 cm2/mJ
Assumed matrix acid yield: 0.030
Added initial acid rate from matrix: 13.0 %
Pulse dose: 0.30 mJ/cm2
Photons per PAG per pulse: 0.01432
Upper estimate of pulse saturation loss: 0.71 %
OK
```
